\section*{Counting Auger triples in a nanocrystal with two and three pairs}

\section*{Question}

I am stuck on an exercise about Auger recombination in a nanocrystal that holds $N$ electrons and $N$ holes. It asks me to count the electron-electron-hole and electron-hole-hole triples, and then to show that equal triple rates make the lifetime with two pairs 4.5 times the lifetime with three.

My first attempt used the bulk law, in which the Auger rate per volume goes as the cube of the carrier density. That gives a ratio of $27/8$. If I use the lifetime per carrier instead, I get $9/4$. Neither is 4.5.

I also have doubts about the count itself. Either of the two electrons in a triple could be the one that recombines, so should I count each pair twice? Why may I add rates and not amplitudes? And if the lowest electron level has room for two electrons, the third must sit somewhere else. Why would its triples have the same rate as the others?

\section*{Answer}

Your two ratios answer different questions, and your last doubt is justified: equal triple rates are an assumption, which counting cannot supply. I take the count first and the assumption afterwards.

\subsection*{The count}

In an Auger event one electron and one hole recombine, and a third carrier takes up the energy. If that carrier is an electron, the event uses two electrons and one hole (eeh). If it is a hole, the event uses one electron and two holes (ehh).

For eeh, choose two of the $N$ electrons and one of the $N$ holes:
\begin{equation}
T_{eeh}=\binom{N}{2}N=\frac{N(N-1)}{2}\,N=\frac{N^2(N-1)}{2}.
\end{equation}
For ehh, choose one electron and two holes:
\begin{equation}
T_{ehh}=N\binom{N}{2}=\frac{N^2(N-1)}{2}.
\end{equation}
A single pair has no triple, as it must, since no third carrier is present. Two pairs have $2+2=4$ triples, and three pairs have $9+9=18$.

The electron pair is counted once. Let electrons $a$ and $b$ and hole $c$ disappear while a hot electron appears in state $f$. Whether $a$ recombined and $b$ was promoted, or the reverse, the final state is the same. The two routes are therefore two terms of one amplitude, direct minus exchange,
\begin{equation}
A_{abc,f}=D_{abc,f}-X_{abc,f},
\end{equation}
and they are already contained in the rate of that one triple.

\subsection*{Why the rates add}

Suppose first that the nanocrystal is in a definite configuration $I$: a known set of single-particle states is occupied. In Hartree atomic units, where $\hbar=1$, the golden rule gives
\begin{equation}
W_N=2\pi\sum_F|\langle F|V|I\rangle|^2\,\delta(E_F-E_I).
\end{equation}
Two different eeh triples remove different carriers, so they leave different spectators behind. Their final states are orthogonal even if the hot electron ends in the same state $f$. An eeh and an ehh event differ too, because one leaves a hot electron and the other a hot hole. Each $F$ is thus reached from one triple, no cross terms arise, and
\begin{equation}
W_N=\sum_{\text{triples }T}k_T,\qquad
k_T=2\pi\sum_f|A_{T,f}|^2\,\delta(E_F-E_I).
\end{equation}

This argument needs a definite configuration. Two configurations in a coherent superposition can lead to the same $F$, and then their amplitudes do interfere. As an extreme model, take four electron states, four hole states and one hot state of each kind, broadened by fast cooling so that the golden rule applies. Two pairs then have $\binom42^2=36$ configurations. After the event one spectator is left, a hole or an electron, so there are $4+4=8$ final states. Thirty-six initial states mapped onto eight final ones leave at least 28 independent superpositions that cannot decay at all in this model. The rate averaged over the configurations is unaffected, since it is the trace of the decay operator divided by 36. The lifetime is affected, however. A definite configuration starts to decay at the counted rate, but part of it lies in the superpositions that cannot decay. Averaged over the 36 configurations, at least $28/36$ of the probability would remain forever. The counted rate persists if coherence between configurations is lost much faster than carriers recombine, or if the configurations differ in energy by much more than the decay rates (with $\hbar=1$). In this extreme model the condition is demanding. With random phases, and with coherence between configurations that differ in one carrier decaying at ten times the counted two-pair rate, the mean two-pair lifetime is still about a quarter longer than counted; at a hundred times that rate the excess is about 3\%. I assume from here on that one of the two conditions is well satisfied.

\subsection*{From rates to the ratio}

Now assume that every eeh triple has rate $k_e$ and every ehh triple has rate $k_h$, with both independent of $N$. Then
\begin{equation}
W_N=k_eT_{eeh}+k_hT_{ehh}=\frac{k_e+k_h}{2}\,N^2(N-1).
\label{eq:W}
\end{equation}
Because coherence between configurations is assumed to play no part, this rate stays constant until an event occurs. The probability $S$ that no event has yet occurred then obeys $dS/dt=-W_NS$ with $S(0)=1$, so $S=e^{-W_Nt}$. The lifetime meant here is the mean time spent with $N$ pairs,
\begin{equation}
\tau_N=\int_0^\infty t\left(-\frac{dS}{dt}\right)dt
=\int_0^\infty S\,dt=\frac1{W_N},
\end{equation}
where the integration by parts has no boundary term because $tS$ vanishes at both ends. Hence
\begin{equation}
\frac{\tau_2}{\tau_3}=\frac{W_3}{W_2}
=\frac{3^2(3-1)}{2^2(2-1)}=\frac{18}{4}=\frac92 .
\end{equation}
The factor $(k_e+k_h)/2$ has cancelled, so the two kinds of triple need not be equally fast. It is enough that the rates are equal within each kind and do not change with $N$.

\subsection*{Where 27/8 and 9/4 come from}

The bulk law for density $n=N/V$ is a loss of $Cn^3$ pairs per volume and time. Multiplied by the volume it gives a total rate
\begin{equation}
W_N^{\rm bulk}=V\,C\frac{N^3}{V^3}=\frac{C}{V^2}N^3 .
\end{equation}
At large $N$, equation~(\ref{eq:W}) takes this form with $C=(k_e+k_h)V^2/2$. At small $N$ the two differ by
\begin{equation}
\frac{N^2(N-1)}{N^3}=1-\frac1N,
\end{equation}
because a carrier cannot serve as its own partner. This factor is $1/2$ for two pairs and $2/3$ for three. The bulk ratio must therefore be multiplied by $(2/3)/(1/2)=4/3$, and $(27/8)(4/3)=9/2$.

Your other number uses the relative loss rate, $W_N^{\rm bulk}/N\propto N^2$. Its inverse is a lifetime per carrier, with ratio $9/4$. It is not the time between one event and the next.

\subsection*{Numbers for a small nanocrystal}

Take a sphere of radius 2 nm with $\tau_2=50$ ps, and set $k_e=k_h=k$. The four triples at $N=2$ give
\begin{equation}
k=\frac{1}{4\times50\ \text{ps}}=0.005\ \text{ps}^{-1}.
\end{equation}
Three pairs then have $W_3=18k=0.09\ \text{ps}^{-1}$ and $\tau_3=11.1$ ps. Four pairs have 48 triples and $\tau_4=4.2$ ps. The volume is $33.5\ \text{nm}^3$, so the matching bulk coefficient is $kV^2=5.6\times10^{-30}\ \text{cm}^6/\text{s}$. This is a translation of the model's rate, not a prediction for a bulk crystal.

A nanocrystal that starts with three pairs passes through the two-pair state, and a decay curve contains both times. With $P_N$ the probability of holding $N$ pairs, $P_3=e^{-W_3t}$ and
\begin{equation}
\frac{dP_2}{dt}=W_3P_3-W_2P_2 .
\end{equation}
Multiplying by $e^{W_2t}$ turns this into
\begin{equation}
\frac{d}{dt}\left(e^{W_2t}P_2\right)=W_3e^{(W_2-W_3)t},
\end{equation}
and integration from $P_2(0)=0$ gives
\begin{equation}
P_2=\frac{W_3}{W_3-W_2}\left(e^{-W_2t}-e^{-W_3t}\right).
\end{equation}
At 20 ps, $P_3=0.1653$, $P_2=0.6493$ and $P_1=1-P_2-P_3=0.1854$. The mean time from three pairs to one is $\tau_3+\tau_2=61$ ps. To obtain $\tau_3$ from such a curve, one has to account for the slower two-pair part, either by subtracting it or by fitting both times together.

\subsection*{When unequal triples still give 4.5}

Suppose the carriers move among $M\ge3$ electron states and $M$ hole states, all configurations being equally likely, and do so much faster than they recombine. A given pair of electron states is occupied with probability $N(N-1)/[M(M-1)]$, and a given hole state with probability $N/M$. The mean eeh rate is
\begin{equation}
\overline W_{eeh}=\frac{N^2(N-1)}{M^2(M-1)}\sum_{a<b,\,c}k_{abc},
\end{equation}
and the ehh rate has the same form. The sum runs over all available states. As long as the individual triple rates do not change with $N$, neither does the sum, and the ratio is again $9/2$, however unequal the individual $k_{abc}$ are. A measured 4.5 would thus not prove that each triple has the same rate.

\subsection*{When the third electron is different}

Your objection applies when the configurations are not equally likely, for example because one level lies well below the next. Let the lowest electron level, S, hold two electrons, and let the third enter the next level, P. Let all three holes fit into one fourfold level and be equivalent. Keep $k_e=k_h=k$ for triples with S electrons alone, and give every triple that contains the P electron the rate $xk$.

Among the eeh triples, the one SS pair combines with three holes, and the two SP pairs combine with three holes each. Among the ehh triples, there are three hole pairs for each of the two S electrons and three for the P electron. Thus
\begin{equation}
\frac{W_3}{k}=(3+6x)+(6+3x)=9+9x,\qquad
\frac{\tau_2}{\tau_3}=\frac{9+9x}{4}=\frac94(1+x).
\end{equation}
The ratio is 2.25 if the P electron takes no part, 3.4 for $x=0.5$, 4.5 for $x=1$, and 5.6 for $x=1.5$. Within this shell model, 4.5 requires $x=1$.

Spin can also make triples unequal. Consider a model with pure spin, label each hole by the spin of the missing electron, and let the third carriers occupy a second orbital. A recombining electron must match the hole's spin. An electron pair with opposite spins has one matching electron for either hole, and I set the strength of such a triple to 1. A pair with equal spins has strength zero if the hole does not match. If it does match, direct and exchange terms interfere; for equal magnitudes and relative phase $\phi$ the strength is
\begin{equation}
w=|1-e^{i\phi}|^2=2-2\cos\phi .
\end{equation}
At $N=2$, with both spins paired, all four triples have strength 1. At $N=3$ two opposite-spin electron pairs combine with three holes, giving 6. The one equal-spin pair finds two matching holes or one, depending on the third hole's spin. I assume that the spins of the third carriers flip much faster than carriers recombine, with all four spin combinations equally likely, so the rate is averaged over both cases and the number is $3/2$. The ehh triples mirror this, so
\begin{equation}
\frac{\tau_2}{\tau_3}=\frac{2\left(6+\tfrac32w\right)}{4}=3+\frac34w .
\end{equation}
This runs from 3 at $\phi=0$ to 6 at $\phi=180^\circ$. If the phase is spread evenly over the final states within one nanocrystal, $\cos\phi$ averages to zero, $w$ averages to 2, and 4.5 returns. A phase that varies only from one nanocrystal to another does not have this effect on the mean lifetime, because lifetimes and not rates are then averaged.

\subsection*{How this compares with a real nanocrystal}

The radius and $\tau_2$ above are rough typical values for CdSe nanocrystals. Take also, as rough values, an electron mass of $0.13\,m_e$, a radiative time of 20 ns for each electron-hole combination, and a cooling time of 1 ps. Radiation from all $N^2$ combinations adds 1\% to the two-pair rate and changes the ratio from 4.50 to 4.48. Cooling takes 2\% of $\tau_2$ but 9\% of $\tau_3$, so the assumption that carriers relax between events is weaker at higher $N$. For a hard-walled sphere of radius $R$ the S--P splitting is
\begin{equation}
\Delta=\frac{\hbar^2}{2mR^2}\left(z_P^2-z_S^2\right)=0.76\ \text{eV},
\end{equation}
where $z_S=\pi$ and $z_P$ are the first positive zeros of the spherical Bessel functions $j_0$ and $j_1$. This value is 29 times $k_BT$ at 300 K, but it is an overestimate, because the band-edge mass does not hold for levels this far above the edge. A nonparabolic band, $E(1+E/E_g)=\hbar^2k^2/2m$ with $E_g=1.75$ eV, lowers it to about 0.4 eV, and a finite barrier of 1 to 4 eV on top of that lowers it to roughly 0.3 to 0.35 eV. Even a fifth of the hard-wall value, 0.15 eV, would keep the S level full more than 95\% of the time. Uniform sampling of S and P is therefore a poor description of the electrons here, and it cannot be used to justify the ratio 4.5. The loss of coherence among the configurations of the fourfold hole level, and among the degenerate P states of the third electron, is also assumed here, not shown. In the shell model, $x=0.5$ instead of 1 already moves the ratio from 4.5 to 3.4, far more than radiation does. Within that model, which sets $k_e=k_h$, a measured ratio would give $x$, but predicting $x$ requires the actual Coulomb matrix elements; trapping, also left out, would add a further decay channel, and an extra charge on the nanocrystal would change the number of triples.

Numbers in the example were calculated in double precision.
